# Memory and arithmetic cost of spin-free and two-component X2C: verification in Python

```python
"""Cost of one-electron X2C: spin-free real versus two-component.

Result under test, for n scalar basis functions and the algorithm below,
with dense matrices, products formed entry by entry and no use made of
the zeros that spin-free matrices have in the two-component schemes:
  unstructured complex / spin-free real : memory 8, leading flops 32
  Kramers (quaternion)  / spin-free real : memory 4, leading flops 16
  spin-free real work                    : (166/3) n^3 flops
S, T, V: overlap, kinetic, potential matrices; W: (sigma.p)V(sigma.p);
X: small-from-large decoupling matrix; h: X2C Hamiltonian; c: light speed.
An array of hypercomplex numbers has a leading axis of 1 (real),
2 (complex) or 4 (quaternion) real components.  Each real multiplication
and addition is counted when executed.  Norms, real scalar products, a
few other steps of at most quadratic total cost and
the real tridiagonal eigenproblem (quadratic-cost solvers exist) are
left out of the count.  Hartree atomic units.
"""
import numpy as np
import scipy.linalg as sl
from scipy.constants import fine_structure
from pyscf import gto

LIGHT = 1.0 / fine_structure
flops = 0


# ---------- counted arithmetic ----------
def add(a, b):
    global flops
    r = a + b
    flops += r.size
    return r


def scale(a, factor):
    global flops
    r = a * factor
    flops += r.size
    return r


def sum_over(a, axis):
    global flops
    flops += a.size
    return a.sum(axis=axis)


def conj(a):
    r = -a
    r[0] = a[0]
    return r


def mul(a, b):
    """Elementwise product, built recursively from real products."""
    if len(a) == 1:
        return scale(a, b)
    half = len(a) // 2
    p, q, r, s = a[:half], a[half:], b[:half], b[half:]
    return np.concatenate([add(mul(p, r), -mul(conj(s), q)),
                           add(mul(s, p), mul(q, conj(r)))])


def dagger(a):
    return conj(a).transpose(0, 2, 1)


def matmul(a, b):
    out = np.zeros((len(a), a.shape[1], b.shape[2]))
    for k in range(a.shape[2]):
        out = add(out, mul(a[:, :, k, None], b[:, k, None, :]))
    return out


def cholesky(a):
    a, low = a.copy(), np.zeros_like(a)
    size = a.shape[1]
    for j in range(size):
        low[:, j:, j] = scale(a[:, j:, j], 1 / np.sqrt(a[0, j, j]))
        for k in range(j + 1, size):
            change = mul(low[:, k:, j], conj(low[:, k, j])[:, None])
            a[:, k:, k] = add(a[:, k:, k], -change)
    return low


def triangular_inverse(low):
    inv = np.zeros_like(low)
    for i in range(low.shape[1]):
        row = np.zeros((len(low), i))
        for k in range(i):
            term = mul(low[:, i, k][:, None], inv[:, k, :k + 1])
            row[:, :k + 1] = add(row[:, :k + 1], term)
        inv[:, i, :i] = scale(row, -1 / low[0, i, i])
        inv[0, i, i] = 1 / low[0, i, i]
    return inv


def unit_of(x):
    size = np.linalg.norm(x)
    if size > 1e-100:
        return x / size
    one = np.zeros_like(x)
    one[0] = 1.0
    return one


def eigen(a, keep):
    """Highest 'keep' eigenpairs of a Hermitian matrix (Householder)."""
    a = a.copy()
    dim, size = a.shape[:2]
    reflectors, off = [], []
    for j in range(size - 2):
        v = a[:, j + 1:, j].copy()
        length = np.linalg.norm(v)
        if length > 1e-100:
            unit = unit_of(v[:, 0].copy())
            v[:, 0] += unit * length
            beta = 2 / np.sum(v * v)
            off.append(-unit * length)
        else:
            v[:] = 0.0
            beta = 0.0
            off.append(np.zeros(dim))
        block = a[:, j + 1:, j + 1:]
        p = scale(sum_over(mul(block, v[:, None, :]), 2), beta)
        w = add(p, -scale(v, 0.5 * beta * np.sum(v * p)))
        for k in range(v.shape[1]):
            change = add(mul(v[:, k:], conj(w[:, k])[:, None]),
                         mul(w[:, k:], conj(v[:, k])[:, None]))
            block[:, k:, k] = add(block[:, k:, k], -change)
            block[:, k, k + 1:] = conj(block[:, k + 1:, k])
        reflectors.append((j, v, beta))
    off.append(a[:, size - 1, size - 2].copy())
    phases = [unit_of(np.zeros(dim))]
    for t in off:
        phases.append(mul(unit_of(t)[:, None], phases[-1][:, None])[:, 0])
    diagonal = a[0].diagonal().copy()
    magnitudes = np.array([np.linalg.norm(t) for t in off])
    values, y = sl.eigh_tridiagonal(diagonal, magnitudes,
                                    lapack_driver='stev')
    z = scale(np.array(phases).T[:, :, None], y[:, size - keep:])
    for j, v, beta in reversed(reflectors):
        part = z[:, j + 1:, :]
        proj = scale(sum_over(mul(conj(v)[:, :, None], part), 1), beta)
        z[:, j + 1:, :] = add(part, -mul(v[:, :, None], proj[:, None, :]))
    return values[size - keep:], z


def x2c_counted(s, t, v, w, c):
    n = s.shape[1]
    ls, lt = cholesky(s), cholesky(scale(t, 0.5 / c**2))
    ks, kt = triangular_inverse(ls), triangular_inverse(lt)
    dirac = np.zeros((len(s), 2 * n, 2 * n))
    dirac[:, :n, :n] = matmul(matmul(ks, v), dagger(ks))
    lower = scale(matmul(dagger(lt), dagger(ks)), 2 * c**2)
    dirac[:, n:, :n] = lower
    dirac[:, :n, n:] = dagger(lower)
    w_scaled = scale(w, 0.25 / c**2)
    dirac[:, n:, n:] = matmul(matmul(kt, w_scaled), dagger(kt))
    dirac[0, n:, n:] -= 2 * c**2 * np.eye(n)
    energy, u = eigen(dirac, n)
    ul, us = u[:, :n], u[:, n:]
    values, q = eigen(matmul(ul, dagger(ul)), n)
    inv_sqrt = matmul(scale(q, values**-0.5), dagger(q))
    phi = matmul(inv_sqrt, ul)
    h = matmul(scale(phi, energy), dagger(phi))
    h = matmul(matmul(ls, h), dagger(ls))
    x = matmul(matmul(us, dagger(ul)), matmul(inv_sqrt, inv_sqrt))
    x = matmul(matmul(dagger(kt), x), dagger(ls))
    return h, x, dirac.nbytes


def counted(function, *args):
    global flops
    flops = 0
    result = function(*args)
    return result, flops


# ---------- independent standard X2C with library linear algebra ----------
def power(m, exponent):
    values, q = np.linalg.eigh(m)
    return (q * values**exponent) @ q.conj().T


def x2c_standard(s, t, v, w, c):
    n = len(s)
    dirac = np.block([[v, t], [t, w / (4 * c**2) - t]])
    metric = sl.block_diag(s, t / (2 * c**2))
    vec = sl.eigh(dirac, metric)[1][:, n:]
    x = vec[n:] @ np.linalg.inv(vec[:n])
    xd = x.conj().T
    s_tilde = s + xd @ t @ x / (2 * c**2)
    s_half, s_inv = power(s, 0.5), power(s, -0.5)
    r = s_inv @ power(s_inv @ s_tilde @ s_inv, -0.5) @ s_half
    core = v + t @ x + xd @ t + xd @ (w / (4 * c**2) - t) @ x
    return r.conj().T @ core @ r, x


def to_matrix(a):
    """Ordinary matrix represented by a hypercomplex array."""
    if len(a) == 1:
        return a[0]
    if len(a) == 2:
        return a[0] + 1j * a[1]
    p, q = a[0] + 1j * a[1], a[2] + 1j * a[3]
    return np.block([[p, q], [-q.conj(), p.conj()]])


def represent(a, kind):
    if kind == 'spin-free':
        return a[:1].copy()
    if kind == 'Kramers':
        return a.copy()
    m = to_matrix(a)
    return np.array([m.real, m.imag])


def relative_error(a, b):
    return np.max(np.abs(a - b)) / np.max(np.abs(b))


def kramers_defect(m):
    n = len(m) // 2
    d1 = np.abs(m[n:, n:] - m[:n, :n].conj()).max()
    d2 = np.abs(m[n:, :n] + m[:n, n:].conj()).max()
    return max(d1, d2) / np.abs(m).max()


KINDS = ('spin-free', 'complex', 'Kramers')
rng = np.random.default_rng(7)


def model_matrices(n):
    """Random S, T, V (spin-free) and W (spin-dependent), quaternion form."""
    s, t, v = (np.zeros((4, n, n)) for _ in range(3))
    for m in (s, t):
        g = rng.normal(size=(n, n))
        m[0] = np.eye(n) + g @ g.T / n
    g = rng.normal(size=(n, n))
    v[0] = -(g + g.T) / 2
    g = rng.normal(size=(4, n, n))
    return s, t, v, (g + dagger(g)) / 2


# ---------- cubic coefficients from counts at five sizes ----------
sizes = range(3, 8)
models = [model_matrices(n) for n in sizes]
model_c = 5.0


def cubic_coefficient(run, kind):
    counts = []
    for model in models:
        arrays = [represent(m, kind) for m in model]
        counts.append(counted(run, *arrays)[1])
    assert np.all(np.diff(counts, 4) == 0)
    return np.diff(counts, 3)[0] / 6


kernels = {
    'matrix product': (lambda s, t, v, w: matmul(v, w), 2),
    'Cholesky': (lambda s, t, v, w: cholesky(s), 1 / 3),
    'triangular inverse': (
        lambda s, t, v, w: triangular_inverse(np.tril(s)), 1 / 3),
    'Householder reduction': (lambda s, t, v, w: eigen(w, 0), 4 / 3),
    'reduction + all vectors': (
        lambda s, t, v, w: eigen(w, w.shape[1]), 10 / 3),
    'full X2C construction': (
        lambda s, t, v, w: x2c_counted(s, t, v, w, model_c), 166 / 3),
}
coefficients = {}
for name, (run, expected) in kernels.items():
    k = [cubic_coefficient(run, kind) for kind in KINDS]
    assert abs(k[0] - expected) < 1e-9
    assert abs(k[1] / k[0] - 32) < 1e-9
    assert abs(k[2] / k[0] - 16) < 1e-9
    coefficients[name] = k

element = {}
for d, kind in zip((1, 2, 4), ('real', 'complex', 'quaternion')):
    a, b, e = rng.normal(size=(3, d, 1))
    element[kind] = counted(lambda: add(e, mul(a, b)))[1]

for model in models:
    for kind in KINDS:
        arrays = [represent(m, kind) for m in model]
        h, x, _ = x2c_counted(*arrays, model_c)
        h_ref, x_ref = x2c_standard(*map(to_matrix, arrays), model_c)
        assert relative_error(to_matrix(h), h_ref) < 1e-9
        assert relative_error(to_matrix(x), x_ref) < 1e-9


# ---------- integrals of real systems ----------
def even_tempered(l, smallest, ratio, count):
    return [[l, [smallest * ratio**k, 1.0]] for k in range(count)]


def integrals(mol):
    w = mol.intor('int1e_spnucsp')
    assert relative_error(w[3], mol.intor('int1e_pnucp')) < 1e-10
    out = []
    for name in ('int1e_ovlp', 'int1e_kin', 'int1e_nuc'):
        m = np.zeros_like(w)
        m[0] = mol.intor(name)
        out.append(m)
    return out + [np.array([w[3], w[2], w[1], w[0]])]


# One-electron tellurium ion: fine structure of the 2p level
charge = 52
ion = gto.M(atom='Te 0 0 0', charge=charge - 1, spin=1, verbose=0,
            basis={'Te': even_tempered(1, 10.0, 2.5, 12)})
ion_arrays = integrals(ion)
levels = {}
for kind in ('spin-free', 'Kramers'):
    mats = [to_matrix(represent(m, kind)) for m in ion_arrays]
    levels[kind] = sl.eigh(x2c_standard(*mats, LIGHT)[0], mats[0],
                           eigvals_only=True)


def dirac_level(n, k):
    za = charge / LIGHT
    effective = n - k + np.sqrt(k**2 - za**2)
    return LIGHT**2 * (1 / np.sqrt(1 + (za / effective)**2) - 1)


splitting = levels['Kramers'][2] - levels['Kramers'][0]
dirac_splitting = dirac_level(2, 2) - dirac_level(2, 1)
assert abs(splitting / dirac_splitting - 1) < 0.01
assert np.ptp(levels['spin-free'][:3]) < 1e-5
assert np.ptp(levels['Kramers'][2:6]) < 1e-5

# H2Te with bare nuclei: all three constructions, counted
te_basis = (even_tempered(0, 0.1, 6.0, 8) + even_tempered(1, 0.2, 6.0, 5)
            + even_tempered(2, 0.3, 6.0, 3))
mol = gto.M(atom='Te 0 0 0; H 3.1 0 0; H 0 3.1 0', unit='Bohr', verbose=0,
            basis={'Te': te_basis, 'H': even_tempered(0, 0.2, 5.0, 2)})
arrays = integrals(mol)
n_mol = mol.nao_nr()
work, matrix_bytes, dirac_bytes, h_result = {}, {}, {}, {}
errors = []
for kind in KINDS:
    data = [represent(m, kind) for m in arrays]
    (h, x, nbytes), work[kind] = counted(x2c_counted, *data, LIGHT)
    h_ref, x_ref = x2c_standard(*map(to_matrix, data), LIGHT)
    errors.append(relative_error(to_matrix(h), h_ref))
    assert errors[-1] < 1e-7
    assert relative_error(to_matrix(x), x_ref) < 1e-6
    h_result[kind] = to_matrix(h)
    matrix_bytes[kind], dirac_bytes[kind] = h.nbytes, nbytes
for store in (matrix_bytes, dirac_bytes):
    assert store['complex'] == 8 * store['spin-free']
    assert store['Kramers'] == 4 * store['spin-free']

# Kramers form holds without, and fails with, a time-odd term
defect = kramers_defect(h_result['complex'])
assert defect < 1e-7
s2, t2, v2, w2 = map(to_matrix, arrays)
odd_strength = 0.1
v_odd = v2 + odd_strength * np.kron(np.diag([1, -1]), arrays[0][0])
h_odd = x2c_standard(s2, t2, v_odd, w2, LIGHT)[0]
odd_defect = kramers_defect(h_odd)
assert odd_defect > 1e3 * max(defect, 1e-12)

# Without the spin-dependent part of W: two copies of the spin-free result
w_scalar = arrays[3].copy()
w_scalar[1:] = 0.0
h_two = x2c_standard(s2, t2, v2, to_matrix(w_scalar), LIGHT)[0]
h_sf = h_result['spin-free']
assert relative_error(h_two, sl.block_diag(h_sf, h_sf)) < 1e-7
assert relative_error(h_result['complex'], h_two) > 1e-6

# ---------- output ----------
print('Flops per multiply-add:', element)
print('Cubic coefficients (flops/n^3): spin-free, complex, Kramers')
for name, k in coefficients.items():
    print(f'  {name}: {k[0]:.4f}, {k[1]:.4f}, {k[2]:.4f}')
full = coefficients['full X2C construction']
print(f'Leading work ratios: complex {full[1] / full[0]:.3f}, '
      f'Kramers {full[2] / full[0]:.3f}')
print(f'H2Te basis functions n = {n_mol}')
for kind in KINDS:
    print(f'H2Te {kind}: one matrix {matrix_bytes[kind]} bytes, '
          f'Dirac matrix {dirac_bytes[kind]} bytes')
    print(f'  counted work {work[kind] / 1e6:.3f} Mflop, ratio '
          f'{work[kind] / work["spin-free"]:.3f}, leading law '
          f'{full[KINDS.index(kind)] * n_mol**3 / 1e6:.3f} Mflop')
print(f'Largest relative error of h against standard X2C: {max(errors):.1e}')
print(f'Relative Kramers defect of h, no time-odd term: {defect:.1e}')
print(f'Same with time-odd term of {odd_strength} hartree: {odd_defect:.1e}')
print(f'Te51+ 2p1/2 level, X2C: {levels["Kramers"][0]:.3f} hartree')
print(f'Te51+ 2p3/2 level, X2C: {levels["Kramers"][2]:.3f} hartree')
print(f'Te51+ 2p level, spin-free X2C: {levels["spin-free"][0]:.3f} hartree')
print(f'Te51+ 2p splitting, X2C: {splitting:.3f} hartree')
print(f'Te51+ 2p splitting, Dirac formula: {dirac_splitting:.3f} hartree')
n_large, rate = 2000, 50e9
print(f'Extrapolation: n = {n_large}, assumed rate {rate / 1e9:.0f} Gflop/s')
for kind, k in zip(KINDS, full):
    memory = dirac_bytes[kind] * (n_large / n_mol)**2
    total = k * n_large**3
    print(f'  {kind}: Dirac matrix {memory / 1e6:.0f} MB, '
          f'work {total / 1e12:.3f} Tflop, time {total / rate:.1f} s')
print('success')
```

Output:

```
Flops per multiply-add: {'real': 2, 'complex': 8, 'quaternion': 32}
Cubic coefficients (flops/n^3): spin-free, complex, Kramers
  matrix product: 2.0000, 64.0000, 32.0000
  Cholesky: 0.3333, 10.6667, 5.3333
  triangular inverse: 0.3333, 10.6667, 5.3333
  Householder reduction: 1.3333, 42.6667, 21.3333
  reduction + all vectors: 3.3333, 106.6667, 53.3333
  full X2C construction: 55.3333, 1770.6667, 885.3333
Leading work ratios: complex 32.000, Kramers 16.000
H2Te basis functions n = 42
H2Te spin-free: one matrix 14112 bytes, Dirac matrix 56448 bytes
  counted work 4.116 Mflop, ratio 1.000, leading law 4.100 Mflop
H2Te complex: one matrix 112896 bytes, Dirac matrix 451584 bytes
  counted work 131.161 Mflop, ratio 31.869, leading law 131.185 Mflop
H2Te Kramers: one matrix 56448 bytes, Dirac matrix 225792 bytes
  counted work 65.422 Mflop, ratio 15.896, leading law 65.593 Mflop
Largest relative error of h against standard X2C: 9.8e-15
Relative Kramers defect of h, no time-odd term: 9.5e-15
Same with time-odd term of 0.1 hartree: 1.7e-05
Te51+ 2p1/2 level, X2C: -354.467 hartree
Te51+ 2p3/2 level, X2C: -341.090 hartree
Te51+ 2p level, spin-free X2C: -345.363 hartree
Te51+ 2p splitting, X2C: 13.377 hartree
Te51+ 2p splitting, Dirac formula: 13.379 hartree
Extrapolation: n = 2000, assumed rate 50 Gflop/s
  spin-free: Dirac matrix 128 MB, work 0.443 Tflop, time 8.9 s
  complex: Dirac matrix 1024 MB, work 14.165 Tflop, time 283.3 s
  Kramers: Dirac matrix 512 MB, work 7.083 Tflop, time 141.7 s
success
```
